\section*{Depletion and Peak Field of One-Sided Spherical and Cylindrical Junctions}

Let a heavily doped p-type region fill the sphere $r<r_j$, and let n-type material with uniform donor density $N$ and permittivity $\varepsilon$ surround it. The elementary charge is $q>0$. Under reverse bias the donors are uncovered from $r_j$ out to a radius $r_d$, and $W=r_d-r_j$ is the depletion width. The symbol $V$ denotes the total potential drop across the layer, that is, the applied reverse bias plus the built-in potential. The donor charge is positive and the balancing acceptor charge negative, so the electric field points inward. Its radial component $E_r$ is negative, and I use the magnitude $F=-E_r\ge 0$.

The junction is called one-sided because the acceptor density is taken so large that the acceptor charge occupies a negligibly thin layer at $r_j$ and carries a negligible share of $V$. Four further assumptions define the model: the junction is abrupt, the depleted layer contains no mobile carriers, the material beyond $r_d$ is neutral and field-free, and there are no surfaces or other electrodes within reach of the layer. The cylindrical junction is defined in the same way, with $r$ the distance from an axis, and the plane junction with $r$ a Cartesian coordinate measured so that the junction lies at $r_j$. An index $n=0,1,2$ labels plane, cylinder and sphere. The area of a surface of constant $r$ grows as $r^n$, so Gauss's law reads
\begin{equation}
\frac{1}{r^n}\frac{d}{dr}\left(r^nE_r\right)=\frac{qN}{\varepsilon}
\quad\Longrightarrow\quad
\frac{d}{dr}\left(r^nF\right)=-\frac{qN}{\varepsilon}\,r^n .
\label{gauss}
\end{equation}
The boundary condition is $F(r_d)=0$, because the field is continuous and vanishes in the neutral material. The n side is at the higher potential, and with $E_r=-d\phi/dr$ the drop is
\begin{equation}
V=\phi(r_d)-\phi(r_j)=\int_{r_j}^{r_d}F\,dr .
\label{drop}
\end{equation}

For the sphere, integrate (\ref{gauss}) with $n=2$ from $r$ to $r_d$. The left side gives $0-r^2F(r)$ and the right side $-(qN/3\varepsilon)(r_d^3-r^3)$, so that
\begin{equation}
F(r)=\frac{qN}{3\varepsilon}\,\frac{r_d^3-r^3}{r^2}
=\frac{qN}{3\varepsilon}\left(\frac{r_d^3}{r^2}-r\right).
\label{fs}
\end{equation}
Both terms in the last bracket fall as $r$ increases, so the peak lies at the junction. Inserting (\ref{fs}) in (\ref{drop}),
\begin{align}
V&=\frac{qN}{3\varepsilon}\left[r_d^3\left(\frac1{r_j}-\frac1{r_d}\right)-\frac{r_d^2-r_j^2}{2}\right]\nonumber\\
&=\frac{qN}{3\varepsilon}\left[\frac{r_d^3}{r_j}-\frac{3r_d^2}{2}+\frac{r_j^2}{2}\right]
=\frac{qN}{6\varepsilon r_j}\left(2r_d^3-3r_d^2r_j+r_j^3\right).
\end{align}
The cubic vanishes at $r_d=r_j$, and so does its derivative $6r_d(r_d-r_j)$. It therefore contains the factor $(r_d-r_j)^2$. Matching the coefficients of $r_d^3$ and $r_j^3$ fixes the other factor as $2r_d+r_j$. The depletion relation of the spherical junction is
\begin{equation}
V=\frac{qN}{6\varepsilon r_j}(r_d-r_j)^2(2r_d+r_j)
=\frac{qN}{\varepsilon}\left(\frac{W^2}{2}+\frac{W^3}{3r_j}\right),
\label{main}
\end{equation}
where the second form uses $2r_d+r_j=3r_j+2W$. The first term is the plane-junction result, and the second is the contribution of curvature. The peak field follows from (\ref{fs}) at $r=r_j$ with $r_d^3-r_j^3=3r_j^2W+3r_jW^2+W^3$:
\begin{equation}
F_{\rm s}=\frac{qN}{\varepsilon}\left(W+\frac{W^2}{r_j}+\frac{W^3}{3r_j^2}\right)
=\frac{V}{r_j}+\frac{qN}{\varepsilon}\left(W+\frac{W^2}{2r_j}\right).
\label{peaks}
\end{equation}
The last form is obtained by subtracting $V/r_j$ from the first. It shows that $F_{\rm s}$ exceeds $V/r_j$, the surface field of a charged sphere whose counter-electrode is infinitely far away. The space charge surrounds the junction at a finite distance and so requires a larger field for the same voltage.

For the cylinder, the same integration with $n=1$ gives
\begin{equation}
F(r)=\frac{qN}{2\varepsilon}\,\frac{r_d^2-r^2}{r},\qquad
V=\frac{qN}{2\varepsilon}\left[r_d^2\ln\frac{r_d}{r_j}-\frac{r_d^2-r_j^2}{2}\right].
\label{cyl}
\end{equation}
For the plane, $F=(qN/\varepsilon)(r_d-r)$ and $V=qNW^2/2\varepsilon$.

The radius, doping and permittivity are held equal in the comparison, so they can be scaled out. Define
\begin{equation}
x=\frac{r}{r_j},\qquad e=\frac{\varepsilon F}{qNr_j},\qquad v=\frac{\varepsilon V}{qNr_j^2},
\end{equation}
and write $x_n$ for the scaled depletion edge and $f_n=e_n(1)$ for the scaled peak field in geometry $n$. In these variables (\ref{main}) becomes $2x_2^3-3x_2^2+1=6v$. The left side is zero at $x_2=1$ and increases beyond it, so there is one root above 1 for each $v>0$. To find it, put $x_2=\frac12+y$. The quadratic terms cancel, leaving $2y^3-\frac32y+\frac12=6v$, or
\begin{equation}
4y^3-3y=12v-1 .
\end{equation}
Since $4\cos^3\theta-3\cos\theta=\cos3\theta$, and the same identity holds for the hyperbolic cosine,
\begin{equation}
x_2=\frac12+
\begin{cases}
\cos\left[\frac13\arccos(12v-1)\right], & v\le\frac16,\\[3pt]
\cosh\left[\frac13\,{\rm arcosh}(12v-1)\right], & v\ge\frac16 .
\end{cases}
\label{root}
\end{equation}
In the first case the angle lies between $0$ and $\pi/3$, hence $y\ge\frac12$ and $x_2\ge1$, as required. The cylinder's relation contains a logarithm and is solved numerically.

The two peak fields could be compared by eliminating the edges, but the logarithm makes this awkward. It is simpler to give both junctions the same peak field $f$ first and to ask which supports more voltage. Carrying out the derivative in the scaled form of (\ref{gauss}), $(x^ne_n)'=-x^n$, and dividing by $x^n$ gives
\begin{equation}
e_n'=-1-\frac{n\,e_n}{x},\qquad e_n(1)=f .
\label{ode}
\end{equation}
The first term is the decline caused by the donor charge. The second is the geometrical spreading of the field, which is twice as strong in the sphere as in the cylinder at equal field and radius. Let $d=e_1-e_2$, so that $d(1)=0$. From (\ref{ode}), $d'=(2e_2-e_1)/x$, and therefore
\begin{equation}
(xd)'=d+xd'=e_1-e_2+2e_2-e_1=e_2,
\qquad
x\,d(x)=\int_1^x e_2(t)\,dt .
\label{comparison}
\end{equation}
Inside the sphere's depletion layer $e_2>0$, hence $e_1>e_2$ for $1<x\le x_2$. At $x_2$ the spherical field has reached zero while the cylindrical field is still positive, so $x_1>x_2$. The difference in voltage at equal peak field is
\begin{equation}
v_1(f)-v_2(f)=\int_1^{x_2}(e_1-e_2)\,dx+\int_{x_2}^{x_1}e_1\,dx>0 .
\label{vdiff}
\end{equation}

To pass from equal field to equal voltage, one needs to know that voltage increases with peak field. Integrating $(x^ne_n)'=-x^n$ outward from $x=1$,
\begin{equation}
e_n(x)=\frac{1}{x^n}\left[f-\frac{x^{n+1}-1}{n+1}\right],
\qquad \frac{\partial e_n}{\partial f}=\frac1{x^n}.
\end{equation}
Differentiating $v_n=\int_1^{x_n}e_n\,dx$ produces a term from the moving limit, $e_n(x_n)\,dx_n/df$, which vanishes because the field is zero at the edge. What remains is
\begin{equation}
\frac{dv_n}{df}=\int_1^{x_n}\frac{dx}{x^n}>0 ,
\label{mono}
\end{equation}
equal to $\ln x_1$ for the cylinder and $1-1/x_2$ for the sphere. Now let both junctions carry the same $v$, with peak fields $f_1$ and $f_2$. By (\ref{vdiff}), a cylinder with peak field $f_2$ would support $v_1(f_2)>v_2(f_2)=v=v_1(f_1)$. Since $v_1$ is increasing, $f_2>f_1$. In dimensional terms,
\begin{equation}
F_{\rm sphere}>F_{\rm cylinder}\qquad\text{at equal } r_j,\ N,\ \varepsilon,\ V>0 .
\end{equation}
The same argument with $d=e_0-e_1$, for which $d'=e_1/x>0$, places the cylinder above the plane.

The widths are ordered the opposite way. Writing $e_n(x)=x^{-n}\int_x^{x_n}t^n\,dt$ and exchanging the order of integration in $v$,
\begin{equation}
v=\int_1^{x_n}dt\int_1^t dx\left(\frac{t}{x}\right)^n .
\label{double}
\end{equation}
Since $t/x>1$, the integral grows with $n$ when the edge is held fixed, and it grows with the edge when $n$ is held fixed. At equal voltage the sphere therefore has the narrowest depletion layer. Its peak field is nevertheless the largest: the charge of each outer shell, proportional to $t^n$, is referred to the smaller area of the junction.

When the layer is thin compared with the radius, put $w=x_n-1\ll1$. Expanding (\ref{double}) and $f_n=\int_1^{x_n}t^n\,dt$ to first order beyond the plane result gives
\begin{equation}
v=\frac{w^2}{2}+\frac{n w^3}{6}+\dots,\qquad f_n=w+\frac{n w^2}{2}+\dots
\end{equation}
Let $u=\sqrt{2v}$, which is the plane junction's width divided by $r_j$. Then $u=w+nw^2/6+\dots$, so $w=u-nu^2/6+\dots$, and
\begin{equation}
f_n=u-\frac{nu^2}{6}+\frac{nu^2}{2}+\dots=u\left(1+\frac{n u}{3}+\dots\right).
\label{weak}
\end{equation}
To this order, the sphere's relative excess over the plane is twice the cylinder's. At $v=0.01$, where $u=0.141$, the predicted ratio of sphere to cylinder is $1.094/1.047=1.045$, in agreement with the full relations.

In the opposite limit, $v\gg1$, equation (\ref{peaks}) gives $f_2-v=w+w^2/2$ while $v\simeq w^3/3$, so $f_2/v\to1$. For the cylinder (\ref{cyl}) gives $f_1\simeq x_1^2/2$ and $v\simeq\frac12x_1^2(\ln x_1-\frac12)$. Hence
\begin{equation}
\frac{f_2}{f_1}\simeq\ln x_1-\frac12 .
\label{strong}
\end{equation}
The ratio has no upper bound within the model, but it rises slowly: the full relations give 1.34 at $v=1$ and 2.34 at $v=100$. At $v=10^9$, a value with no practical meaning that serves to test the limit, the ratio is 9.113 and (\ref{strong}) gives 9.104.

As an example, take the corner of an implanted p-type region in a 4H-SiC power device without edge termination, with $N=10^{16}\ {\rm cm^{-3}}$, $r_j=1\ \mu{\rm m}$, $V=100$ V and a rough relative permittivity of 9.7. Then $qN/\varepsilon=18.655\ {\rm V/\mu m^2}$ and $v=100/18.655=5.36$. The second case of (\ref{root}) applies and gives $x_2=3.110$, or $W=2.110\ \mu$m. Substitution in (\ref{main}) and (\ref{peaks}), with lengths in micrometres, gives
\begin{align}
V&=18.655\,(2.226+3.131)\ {\rm V}\simeq100\ {\rm V},\\
F_{\rm s}&=18.655\,(2.110+4.452+3.131)\ {\rm V/\mu m}\simeq181\ {\rm V/\mu m}=1.81\ {\rm MV/cm}.
\end{align}
The curvature term carries more than half of the voltage, so this corner lies well outside the range of (\ref{weak}). For the cylinder, $W=2.611\ \mu$m and the peak field is $18.655\,(3.611^2-1)/2\simeq112\ {\rm V/\mu m}$, or 1.12 MV/cm. For the plane, $W=3.274\ \mu$m and the peak is 0.61 MV/cm. The sphere's peak is thus 1.61 times the cylinder's and 2.96 times the plane's. The cylinder would reach the sphere's peak field at 196 V. The remaining values are in the numerical output.

A larger peak field does not by itself fix the breakdown voltage, since avalanche multiplication depends on the whole field profile. Let $\alpha_n$ and $\alpha_p$ be the numbers of ionizing collisions per unit path of an electron and a hole, and let $p(r)$ be the fraction of the total current carried by holes. Holes travel inward and gain current from both kinds of collision, so
\begin{equation}
\frac{dp}{dr}=-\left[\alpha_p\,p+\alpha_n(1-p)\right],\qquad p(r_j)=1,\qquad p(r_d)=\frac1M .
\label{aval}
\end{equation}
The condition at $r_j$ says that no electrons enter from the p side, and $M$ is the multiplication of holes entering at $r_d$. Breakdown occurs when $p(r_d)$ falls to zero. Since (\ref{aval}) refers to total currents rather than current densities, it has the same form in all three geometries.

At equal peak field, (\ref{comparison}) makes the spherical field weaker at every point beyond the junction, and its layer is shorter. If both coefficients increase with field, $p$ falls less in the sphere, which is then further from breakdown. The sphere must therefore break down at a higher peak field than the cylinder, and a single critical field does not serve for both. With rough coefficients $\alpha=a\exp(-b/F)$ for a field along the c axis of the crystal, where $a=1.8\times10^8\ {\rm cm^{-1}}$ and $b=33$ MV/cm for electrons and $a=3.4\times10^8\ {\rm cm^{-1}}$ and $b=25$ MV/cm for holes, the peak fields at breakdown are 2.7, 3.5 and 3.8 MV/cm for plane, cylinder and sphere. The corresponding voltages are about 1950, 480 and 250 V. For these parameters the higher tolerable field does not make up for the crowding, and the sphere fails at about half the cylinder's voltage. These values are only as good as the inputs: a permittivity of 10.3 raises the plane voltage to about 2050 V, and other published coefficients for the c axis can shift the voltages by roughly 10 to 15% and the peak fields by up to about 0.4 MV/cm, while the ratio of about one half changes little. With the same coefficients, $M-1$ is about $10^{-3}$ at the 100 V of the example, so avalanche does not disturb the electrostatics. Ionization in 4H-SiC depends on the direction of the field, and a field across the c axis generally causes more of it at the strengths met here. The field at a real corner points in many directions, so breakdown there can come at a clearly lower voltage than these values suggest. The plane value requires an n layer thicker than its depletion width at breakdown, $\sqrt{2\times1951/18.655}\simeq14.5\ \mu$m.

In a real device, a straight mask edge gives a roughly cylindrical junction and a sharp mask corner a roughly spherical one, covering part of a sphere and ending at the surface. The doping and permittivity are ordinary for this material. The radius of 1 µm is on the large side, because dopants diffuse very little in SiC and an implanted edge can be sharper. A smaller radius raises the peak field at fixed $V$ and $N$. To see this, write $F_{\rm s}=(qN/\varepsilon)r_jf_2(v)$ with $v\propto r_j^{-2}$ and use $df_2/dv=(1+w)/w$ from (\ref{mono}):
\begin{equation}
\frac{d\ln F_{\rm s}}{d\ln r_j}=1-\frac{2v}{f_2}\frac{1+w}{w}
=1-\frac{1+\frac53w+\frac23w^2}{1+w+\frac13w^2}<0 .
\end{equation}
An implanted profile strains two of the assumptions, that the junction is abrupt and that it is one-sided. In a real implant the acceptor density falls gradually through $N$ at $r_j$. This rounds off the peak of the field and, in the sphere, moves it inside $r_j$. For a single exponential or Gaussian fall of the acceptor density the peak is lowered at fixed $V$ and $r_j$, possibly by more than any of the corrections given below. A steep profile followed by a long, weak tail can instead raise the sphere's peak, because the tail depletes and the field then crowds at a smaller effective radius. The effect depends on the profile and is not calculated here. The one-sided assumption can be tested within the abrupt model. If the p region has a finite uniform acceptor density, part of the voltage falls inside it. The sphere's peak field at 100 V then drops by 0.7% for $10^{19}\ {\rm cm^{-3}}$ and by 7% for $10^{18}\ {\rm cm^{-3}}$, a density that the tail of an implant can have near the junction.

The other corrections to the sphere's peak field calculated here are smaller than this 7%, though not all are smaller than the 0.7% found for the higher acceptor density. The permittivity of 4H-SiC depends on direction; replacing 9.7 by 10.3 throughout, as a rough bracket, lowers the peak by 1.1%. If the 100 V were the applied bias alone, adding a built-in potential of roughly 3 V would raise it by 2.4%. Electrons at the depletion edge are not cut off sharply. With their density taken as $N\exp(-q\psi/kT)$, where $\psi$ is the potential drop measured from the neutral n region, a numerical solution of Poisson's equation lowers the peak by 0.02% at 300 K and 0.03% at 450 K. At 300 K, replacing $V$ by $V-kT/q$ in the depletion formulas reproduces the peak fields of all three geometries to within 2 parts in $10^5$. Tunnelling between the bands, estimated for a triangular barrier, carries the factor
\begin{equation}
\exp\left(-\frac{4\sqrt{2m}\,E_g^{3/2}}{3\hbar qF}\right)\simeq e^{-99}
\end{equation}
for a rough gap $E_g=3.26$ eV and a rough mass $m$ of 0.2 electron masses. The exponent depends on the barrier model (a two-band barrier gives about $e^{-83}$), and since this gap is indirect the process also needs a phonon. It is negligible at this field.

Charge at the surface is a different matter. A rough interface density of $10^{12}\ {\rm cm^{-2}}$ is 0.47 of the donor charge per unit area in a layer of the sphere's width, $NW=2.1\times10^{12}\ {\rm cm^{-2}}$. Charge of that size can change the depletion layer markedly where the junction meets the surface, in a direction that depends on its sign. The spherical model contains no surface and cannot give the resulting field. It also omits the straight edges of the p region that adjoin a real corner. With $r_j=1\ \mu$m and $W=2.1\ \mu$m these lie within a depletion width of the corner and alter the field there, an effect not calculated here. The value of about 1.8 MV/cm is therefore that of a complete sphere with an abrupt junction, and only a rough estimate for the buried part of a real corner.

\section*{Calculated quantities}
\begin{verbatim}
donor density N = 1.0e+16 cm^-3
junction radius rj = 1.00 um
total potential drop V = 100.0 V
relative permittivity (rough) = 9.7
qN/eps = 18.655 V/um^2
scaled voltage v = 5.3606
plane: depletion width W = 3.274 um
cylinder: depletion width W = 2.611 um
sphere: depletion width W = 2.110 um
plane: peak field = 0.6108 MV/cm
cylinder: peak field = 1.1228 MV/cm
sphere: peak field = 1.8092 MV/cm
peak ratio sphere/cylinder = 1.611
peak ratio sphere/plane = 2.962
cylinder voltage at sphere's peak field = 196.4 V
sphere/cylinder peak ratio at v=0.01: 1.045
sphere/cylinder peak ratio at v=1: 1.340
sphere/cylinder peak ratio at v=100: 2.342
weak-curvature coefficient, cylinder = 0.3333
weak-curvature coefficient, sphere = 0.6666
strong limit v=1e9: ratio = 9.113
strong limit v=1e9: log law = 9.104
electron ionization a = 1.8e+08 cm^-1 (rough)
electron ionization b = 33.0 MV/cm (rough)
hole ionization a = 3.4e+08 cm^-1 (rough)
hole ionization b = 25.0 MV/cm (rough)
sphere at V: multiplication M - 1 = 1.12e-03
plane: model breakdown voltage = 1951 V
cylinder: model breakdown voltage = 483 V
sphere: model breakdown voltage = 245 V
plane: peak field at breakdown = 2.70 MV/cm
cylinder: peak field at breakdown = 3.51 MV/cm
sphere: peak field at breakdown = 3.82 MV/cm
changes of the sphere's peak field at V:
  acceptors 1e19 cm^-3: -0.71 %
  acceptors 1e18 cm^-3: -7.09 %
  thermal electrons, 300 K: -0.0207 %
  thermal electrons, 450 K: -0.0309 %
  permittivity 10.3: -1.10 %
  extra built-in 3.0 V: 2.44 %
band gap (rough) = 3.26 eV
tunnelling mass (rough) = 0.20 electron masses
interband tunnelling exponent = 99
interface charge (rough) = 1.0e+12 cm^-2
sphere: donor sheet N*W = 2.11e+12 cm^-2
interface charge / N*W = 0.47
\end{verbatim}
